# Closed Kramers-Kronig transform of the Tauc-Lorentz absorption and its singular points: verification in Python

```python
"""Kramers-Kronig transform of the Tauc-Lorentz absorption.
Result under test: with D(x) = (x^2-E0^2)^2 + C^2 x^2 and
  eps2(E) = A E0 C (E-Eg)^2 / (E D(E)) for E > Eg, zero below,
the integral eps1 = einf + (2/pi) P int x eps2(x)/(x^2-E^2) dx equals the
five-term Jellison-Modine closed form, and a rearranged form stays accurate
at E = 0, E = Eg and C = 2 E0 for Eg > 0.
A: amplitude (eV), E0: resonance energy (eV), C: broadening (eV),
Eg: gap (eV), einf: constant; alpha^2 = 4E0^2-C^2, gamma^2 = E0^2-C^2/2.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.special import xlogy


def denominator(x, E0, C):
    return (x * x - E0 * E0) ** 2 + C * C * x * x


def eps2(x, A, E0, C, Eg):
    if x <= Eg:
        return 0.0
    return A * E0 * C * (x - Eg) ** 2 / (x * denominator(x, E0, C))


def integrate(f, a, b):
    return quad(f, a, b, epsabs=1e-12, epsrel=1e-11, limit=400)[0]


def eps1_quadrature(E, A, E0, C, Eg, einf):
    """Principal-value integral straight from the definition."""
    def whole(x):
        return x * eps2(x, A, E0, C, Eg) / (x * x - E * E)

    def without_pole(x):
        return x * eps2(x, A, E0, C, Eg) / (x + E)

    if E > Eg:
        split = 2 * E
        near = quad(without_pole, Eg, split, weight='cauchy', wvar=E,
                    epsabs=1e-12, epsrel=1e-11, limit=400)[0]
    else:
        split = Eg + 5.0
        # at E = Eg the double zero of eps2 removes the pole
        near = integrate(whole, Eg, split)
    far = integrate(whole, split, split + 20)
    far += integrate(whole, split + 20, np.inf)
    return einf + 2 / np.pi * (near + far)


def eps1_precise(E, A, E0, C, Eg, einf):
    """30-digit quadrature of the definition, for E below the gap."""
    with mp.workdps(30):
        E, A, E0, C, Eg = [mp.mpf(float(v)) for v in (E, A, E0, C, Eg)]

        def f(x):
            return (x - Eg) ** 2 / (denominator(x, E0, C) * (x * x - E * E))

        value = mp.quad(f, [Eg, 2, 3, 4, 5, 8, 20, mp.inf])
        return einf + 2 * A * E0 * C / mp.pi * value


def literal_terms(E, A, E0, C, Eg):
    """The five terms of the closed form, coded exactly as written."""
    E, A, E0, C, Eg = [np.float64(v) for v in (E, A, E0, C, Eg)]
    with np.errstate(all='ignore'):
        al = np.sqrt(4 * E0**2 - C**2)
        g2 = E0**2 - C**2 / 2
        K = (E**2 - g2) ** 2 + al**2 * C**2 / 4
        aln = (Eg**2 - E0**2) * E**2 + Eg**2 * C**2 - E0**2 * (E0**2 + 3 * Eg**2)
        aat = (E**2 - E0**2) * (E0**2 + Eg**2) + Eg**2 * C**2
        lam = np.log((E0**2 + Eg**2 + al * Eg) / (E0**2 + Eg**2 - al * Eg))
        theta = np.pi - np.arctan((2*Eg + al) / C) - np.arctan((2*Eg - al) / C)
        bracket = np.pi + 2 * np.arctan(2 * (g2 - Eg**2) / (al * C))
        pre = A / (np.pi * K)
        return np.array([
            pre * C * aln / (2 * al * E0) * lam,
            -pre * aat / E0 * theta,
            pre * 2 * E0 * Eg / al * (E**2 - g2) * bracket,
            -pre * E0 * C * (E**2 + Eg**2) / E * np.log(abs(E - Eg) / (E + Eg)),
            pre * 2 * E0 * C * Eg * np.log(
                abs(E - Eg) * (E + Eg) / np.sqrt(denominator(Eg, E0, C)))])


def damping_functions(E0, C, Eg):
    """Lambda/alpha and Phi/alpha for under-, critical and overdamping."""
    alpha_sq = (2 * E0 - C) * (2 * E0 + C)
    root = np.sqrt(abs(alpha_sq))
    total = E0**2 + Eg**2
    shift = Eg**2 - E0**2 + C**2 / 2
    if alpha_sq > 0:
        return (2 * np.arctanh(root * Eg / total) / root,
                np.arctan2(root * C / 2, shift) / root)
    if alpha_sq < 0:
        return (2 * np.arctan(root * Eg / total) / root,
                np.arctanh(root * C / 2 / shift) / root)
    return 2 * Eg / total, C / (2 * shift)


def gap_function(E, E0, C, Eg):
    """Joined logarithms; for Eg > 0 finite at E = 0 and at E = Eg."""
    s = denominator(Eg, E0, C) ** 0.25
    if abs(E - Eg) < 0.5 * Eg:
        d = E - Eg
        return ((E + Eg)**2 * np.log((E + Eg) / s) - xlogy(d * d, abs(d) / s)) / E
    if E == 0:
        ratio_log = 2 / Eg
    else:
        ratio_log = 2 * np.arctanh(min(E, Eg) / max(E, Eg)) / E
    return (E**2 + Eg**2) * ratio_log + 2 * Eg * np.log(abs(E**2 - Eg**2) / s**2)


def eps1_stable(E, A, E0, C, Eg, einf):
    K = denominator(E, E0, C)
    g2 = E0**2 - C**2 / 2
    aln = (Eg**2 - E0**2) * E**2 + Eg**2 * C**2 - E0**2 * (E0**2 + 3 * Eg**2)
    aat = (E**2 - E0**2) * (E0**2 + Eg**2) + Eg**2 * C**2
    lam_a, phi_a = damping_functions(E0, C, Eg)
    theta = np.arctan2(C * Eg, Eg**2 - E0**2)
    return einf + A / (np.pi * K) * (
        C * aln / (2 * E0) * lam_a - aat / E0 * theta
        + 4 * E0 * Eg * (E**2 - g2) * phi_a
        + E0 * C * gap_function(E, E0, C, Eg))


# --- symbolic tests of the partial fractions and collected coefficients ---
def vanishes(expression):
    return sp.expand(sp.fraction(sp.together(expression))[0]) == 0


x, e, g, a, c, w = sp.symbols('x e g a c w', positive=True)  # w = E0^2
Dx = (x**2 - w)**2 + c**2 * x**2
Ke = (e**2 - w)**2 + c**2 * e**2
two_g2 = 2 * w - c**2
assert vanishes((x - g)**2 / (Dx * (x**2 - e**2)) - 1 / Dx
                - (e**2 + g**2 - 2*g*x) / Ke
                * (1 / (x**2 - e**2) - (x**2 + e**2 - two_g2) / Dx))
wa = (a**2 + c**2) / 4
Da = Dx.subs(w, wa)
Qp, Qm = x**2 + a*x + wa, x**2 - a*x + wa
assert vanishes(1/Da - ((x + a)/Qp - (x - a)/Qm) / (2*a*wa))
assert vanishes(x**2/Da - (x/Qm - x/Qp) / (2*a))
assert vanishes(-Ke + (e**2 + g**2) * (e**2 - two_g2 - w)
                - ((g**2 - w)*e**2 + g**2*c**2 - w*(w + 3*g**2)))
assert vanishes(Ke - (e**2 + g**2) * (e**2 + w - two_g2)
                + (e**2 - w)*(w + g**2) + g**2*c**2)

# --- worked example ---
A, E0, C, Eg, einf = 100.0, 4.0, 2.0, 1.5, 1.0
par = (A, E0, C, Eg, einf)
alpha = np.sqrt(4 * E0**2 - C**2)
gamma_sq = E0**2 - C**2 / 2
Lam = np.log((E0**2 + Eg**2 + alpha*Eg) / (E0**2 + Eg**2 - alpha*Eg))
Theta = np.pi - np.arctan((2*Eg + alpha)/C) - np.arctan((2*Eg - alpha)/C)
Phi = np.arctan2(alpha * C / 2, Eg**2 - gamma_sq)
print(f"A, E0, C, Eg = {A}, {E0}, {C}, {Eg} eV; eps_inf = {einf}")
print(f"alpha = {alpha:.6f} eV, gamma^2 = {gamma_sq:.6f} eV^2")
print(f"Lambda = {Lam:.6f}, Theta = {Theta:.6f} rad, Phi = {Phi:.6f} rad")

J_formula = [Theta/(2*C*E0**2) - Lam/(4*alpha*E0**2),
             Phi/(alpha*C), Theta/(2*C) + Lam/(4*alpha)]
for n, formula in enumerate(J_formula):
    def moment(t, n=n):
        return t**n / denominator(t, E0, C)
    number = integrate(moment, Eg, 20) + integrate(moment, 20, np.inf)
    assert abs(number - formula) < 1e-9
    print(f"J{n} = {formula:.8f} eV^{n-3} (quadrature {number:.8f})")

E_show = 3.0
terms = literal_terms(E_show, A, E0, C, Eg)
print(f"At E = {E_show} eV: K = {denominator(E_show, E0, C):.4f} eV^4")
for i, t in enumerate(terms, 1):
    print(f"  term {i} = {t:.6f}")
print(f"  eps_inf + sum of terms = {einf + terms.sum():.6f}")
print(f"  principal-value quadrature = {eps1_quadrature(E_show, *par):.6f}")

print("E (eV)   eps2       eps1 stable   eps1 quadrature")
for E in (0.0, 1.0, Eg, 2.0, 3.0, 3.5, 4.0, 5.0, 6.0, 8.0):
    stable, number = eps1_stable(E, *par), eps1_quadrature(E, *par)
    assert abs(stable - number) < 1e-7
    if E not in (0.0, Eg):
        assert abs(einf + literal_terms(E, A, E0, C, Eg).sum() - stable) < 1e-11
    print(f"{E:5.2f} {eps2(E, A, E0, C, Eg):11.6f} {stable:13.6f} {number:13.6f}")

# --- other regimes: critical, overdamped, resonance below the gap ---
print("Other parameters, eps1 at E = 3 eV (stable, quadrature):")
for E0v, Cv, Egv in ((4.0, 8.0, 1.5), (4.0, 10.0, 1.5), (4.0, 2.0, 5.0)):
    p = (A, E0v, Cv, Egv, einf)
    for E in (0.0, 1.0, Egv, 3.0, 7.0):
        assert abs(eps1_stable(E, *p) - eps1_quadrature(E, *p)) < 1e-7
    print(f"  E0={E0v}, C={Cv}, Eg={Egv} eV: {eps1_stable(3.0, *p):.6f}, "
          f"{eps1_quadrature(3.0, *p):.6f}")

# --- zero gap must give the Lorentz oscillator ---
for E in (0.5, 3.0, 7.0):
    oscillator = einf + (A * E0 / (E0**2 - E**2 - 1j * C * E)).real
    assert abs(eps1_stable(E, A, E0, C, 0.0, einf) - oscillator) < 1e-11

# --- the literal formula breaks down exactly at the singular points ---
for E, Cv in ((0.0, C), (Eg, C), (1.0, 2 * E0)):
    result = literal_terms(E, A, E0, Cv, Eg).sum()
    assert np.isnan(result)
    print(f"Literal formula at E = {E} eV, C = {Cv} eV: {result}")

# --- rounding errors near the singular points ---
print("Absolute errors against 30-digit quadrature (literal, stable):")
cases = [("E = 1e-4 eV", 1e-4, C), ("E = 1e-7 eV", 1e-7, C),
         ("E = 1e-10 eV", 1e-10, C), ("E = Eg - 1e-9 eV", Eg - 1e-9, C),
         ("1-C/(2E0) = 1e-8, E = 1 eV", 1.0, 2*E0*(1 - 1e-8)),
         ("1-C/(2E0) = 1e-14, E = 1 eV", 1.0, 2*E0*(1 - 1e-14))]
literal_error = {}
for label, E, Cv in cases:
    p = (A, E0, Cv, Eg, einf)
    exact = eps1_precise(E, *p)
    err_lit = float(abs(einf + literal_terms(E, A, E0, Cv, Eg).sum() - exact))
    err_stb = float(abs(eps1_stable(E, *p) - exact))
    literal_error[label] = err_lit
    assert err_stb < 1e-12
    print(f"  {label}: {err_lit:.1e}, {err_stb:.1e}")
assert literal_error["E = 1e-10 eV"] > 1e-9
assert literal_error["E = Eg - 1e-9 eV"] < 1e-12
assert literal_error["1-C/(2E0) = 1e-14, E = 1 eV"] > 1e-12

# --- continuous slope but logarithmically divergent curvature at the gap ---
def curvature(h):
    return (eps1_stable(Eg + h, *par) - 2 * eps1_stable(Eg, *par)
            + eps1_stable(Eg - h, *par)) / h**2


h = 1e-4
slope_left = (eps1_stable(Eg, *par) - eps1_stable(Eg - h, *par)) / h
slope_right = (eps1_stable(Eg + h, *par) - eps1_stable(Eg, *par)) / h
growth = 2*A*E0*C*np.log(10) / (np.pi * Eg * denominator(Eg, E0, C))
c2, c3, c4 = curvature(1e-2), curvature(1e-3), curvature(1e-4)
assert abs(slope_right - slope_left) < 1e-2
assert abs((c4 - c3) / growth - 1) < 1e-3
print(f"Slopes left, right of gap: {slope_left:.5f}, {slope_right:.5f} eV^-1")
print(f"Second difference, h=1e-2,1e-3,1e-4 eV: {c2:.4f}, {c3:.4f}, {c4:.4f} eV^-2")
print(f"Growth per decade of h: {c4-c3:.4f}, predicted {growth:.4f} eV^-2")
print("OK")
```

It prints:

```
A, E0, C, Eg = 100.0, 4.0, 2.0, 1.5 eV; eps_inf = 1.0
alpha = 7.745967 eV, gamma^2 = 14.000000 eV^2
Lambda = 1.505056, Theta = 2.926777 rad, Phi = 2.558755 rad
J0 = 0.04269493 eV^-3 (quadrature 0.04269493)
J1 = 0.16516695 eV^-2 (quadrature 0.16516695)
J2 = 0.78026980 eV^-1 (quadrature 0.78026980)
At E = 3.0 eV: K = 85.0000 eV^4
  term 1 = -8.708776
  term 2 = 32.538273
  term 3 = -14.844500
  term 4 = 12.342323
  term 5 = -6.603609
  eps_inf + sum of terms = 15.723711
  principal-value quadrature = 15.723711
E (eV)   eps2       eps1 stable   eps1 quadrature
 0.00    0.000000      8.315201      8.315201
 1.00    0.000000      8.850373      8.850373
 1.50    0.000000      9.741668      9.741668
 2.00    0.625000     11.558988     11.558988
 3.00    7.058824     15.723711     15.723711
 3.50   14.498089     14.303963     14.303963
 4.00   19.531250      5.755007      5.755007
 5.00   10.828729     -5.152232     -5.152232
 6.00    4.963235     -4.469892     -4.469892
 8.00    1.650391     -2.114800     -2.114800
Other parameters, eps1 at E = 3 eV (stable, quadrature):
  E0=4.0, C=8.0, Eg=1.5 eV: 6.169454, 6.169454
  E0=4.0, C=10.0, Eg=1.5 eV: 5.327625, 5.327625
  E0=4.0, C=2.0, Eg=5.0 eV: 1.226712, 1.226712
Literal formula at E = 0.0 eV, C = 2.0 eV: nan
Literal formula at E = 1.5 eV, C = 2.0 eV: nan
Literal formula at E = 1.0 eV, C = 8.0 eV: nan
Absolute errors against 30-digit quadrature (literal, stable):
  E = 1e-4 eV: 5.7e-15, 1.4e-15
  E = 1e-7 eV: 1.1e-09, 3.2e-15
  E = 1e-10 eV: 2.5e-07, 2.7e-15
  E = Eg - 1e-9 eV: 7.0e-15, 5.2e-15
  1-C/(2E0) = 1e-8, E = 1 eV: 3.7e-12, 7.7e-18
  1-C/(2E0) = 1e-14, E = 1 eV: 4.5e-09, 1.5e-16
Slopes left, right of gap: 2.74426, 2.74607 eV^-1
Second difference, h=1e-2,1e-3,1e-4 eV: 10.1967, 14.1435, 18.0908 eV^-2
Growth per decade of h: 3.9472, predicted 3.9472 eV^-2
OK
```
